# Period-three gap in a chain model of a mirror twin boundary

## Problem

A mirror twin boundary in a monolayer of MoSe2 is a straight line along which two mirror-related grains meet. Electrons can be bound to this line while the sheet on either side is insulating. Model the line as a chain of sites $j$ with spacing $a$, one orbital per site, two spin states per orbital, and $2/3$ electron per site. The filling is an input, not a result. The electrons are independent and the Hamiltonian for each spin is

$$H=\sum_j e_j\,c_j^\dagger c_j-\sum_j t_{j,j+1}\left(c_{j+1}^\dagger c_j+c_j^\dagger c_{j+1}\right).$$

Without modulation $e_j=0$ and every hopping equals $t>0$. A static modulation of the site energies is then switched on,

$$e_j=\Delta\cos\!\left(\frac{2\pi j}{3}+\varphi\right),\qquad \Delta>0 .$$

1. Estimate the gap it opens at the Fermi level.
2. Show that the gap extends over the whole Brillouin zone, and find its size.
3. Decide whether every modulation of period three, in site energies and hoppings together, opens a gap.
4. Evaluate the result for $a=0.33$ nm, $t=0.50$ eV, $\Delta=0.10$ eV, $\varphi=0$ and a boundary of 60 sites, and size what the model leaves out.

The spin degeneracy has a symmetry behind it. Let the chain run along $x$ in the plane $z=0$. If the sheet keeps its horizontal mirror and the boundary is a true mirror line, then $z\to-z$ and $y\to-y$ are both symmetries, and both leave the wavevector $k$ along $x$ unchanged. On spin 1/2 they act as $i\sigma_z$ and $i\sigma_y$, which anticommute, while their spatial parts commute. The second mirror therefore turns a state with eigenvalue $+i$ of the first into one with eigenvalue $-i$, at the same $k$ and energy. Each level is a doublet even with spin-orbit coupling. A substrate removes the horizontal mirror and can split it.

## First estimate by scaling

The unmodulated band is $E(k)=-2t\cos ka$, filled for $|k|<k_F$. The number of electrons per site is the filled fraction of the zone times two for spin:

$$2\cdot\frac{2k_F}{2\pi/a}=\frac23\quad\Rightarrow\quad k_F=\frac{\pi}{3a},\qquad 2k_F=\frac{2\pi}{3a}.$$

The Fermi level lies at $-2t\cos(\pi/3)=-t$. A modulation of period $3a$ has wavevector $2\pi/(3a)$, which is the distance between the two Fermi points. It therefore couples two states of equal energy, and their splitting is linear in the coupling.

The cosine consists of two exponentials of amplitude $\Delta/2$, and one of them carries $-k_F$ to $+k_F$. Two degenerate states with coupling $\Delta/2$ split by twice that amount, so

$$E_g\sim\Delta .$$

The same potential couples both Fermi states to one further state, $k=\pi/a$, at energy $+2t$. That is $3t$ above the Fermi level. The relative correction should be of the order of coupling over distance, $(\Delta/2)/(3t)=\Delta/(6t)$. For the given parameters the estimate is a gap of 0.10 eV, uncertain by about 3 %.

The estimate looks at the Fermi points alone. It does not show that the gap survives at other $k$, it does not fix the sign of the correction, and it says nothing about $\Delta$ comparable to $t$.

## Exact solution

### Counting electrons and bands

With period three the cell holds three sites and $3\cdot\frac23=2$ electrons. Each band offers one state per cell and spin, hence room for two electrons per cell. The lowest of the three bands is exactly filled. The chain is an insulator at zero temperature if the top of band 1 lies below the bottom of band 2.

For a modulation of period $p$ the cell holds $2p/3$ electrons, which fill $p/3$ bands. Unless $p$ is a multiple of three, a band stays partly filled and the chain remains a metal within this model. On a ring of 600 sites with the same $\Delta$, the gap at the Fermi level is 0.0966 eV for period 3 and zero for periods 2, 4 and 5.

### The band equation

Let the hoppings within a cell be $t_{01}$, $t_{12}$, and let $t_{20}$ join site 2 to site 0 of the next cell, all positive. Bloch's condition is $\psi_{j+3}=e^{i\theta}\psi_j$ with $\theta=3ka$. The left neighbour of site 0 is site 2 of the previous cell, with amplitude $e^{-i\theta}\psi_2$. The equations $(E-H)\psi=0$ have the matrix

$$E-H(\theta)=\begin{pmatrix}E-e_0&t_{01}&t_{20}e^{-i\theta}\\ t_{01}&E-e_1&t_{12}\\ t_{20}e^{i\theta}&t_{12}&E-e_2\end{pmatrix}.$$

Expanding the determinant along the first row gives

$$(E-e_0)\left[(E-e_1)(E-e_2)-t_{12}^2\right]-t_{01}\left[t_{01}(E-e_2)-t_{12}t_{20}e^{i\theta}\right]+t_{20}e^{-i\theta}\left[t_{01}t_{12}-(E-e_1)t_{20}e^{i\theta}\right].$$

The two terms with phases add to $2\tau\cos\theta$, where $\tau=t_{01}t_{12}t_{20}$. Setting the determinant to zero gives

$$P(E)=-2\tau\cos\theta,$$

$$P(E)=(E-e_0)(E-e_1)(E-e_2)-(E-e_0)t_{12}^2-(E-e_1)t_{20}^2-(E-e_2)t_{01}^2 .$$

The wavevector enters through the right-hand side alone.

### Why no other wavevector closes the gap

$H(\theta)$ is Hermitian, so for every $\theta$ the cubic equation has three real roots. Hence every horizontal line at a height between $-2\tau$ and $2\tau$ meets the curve $P(E)$ three times. The curve first rises to a maximum of height at least $2\tau$, then falls to a minimum of height at most $-2\tau$, then rises again. Band 1 lies on the first rising branch and band 2 on the falling branch.

As $\theta$ goes from 0 to $\pi$, the height $-2\tau\cos\theta$ increases from $-2\tau$ to $2\tau$. On the rising branch $E_1$ increases with it; on the falling branch $E_2$ decreases. The top of band 1 and the bottom of band 2 therefore both lie at $\theta=\pi$, which is $k=\pi/(3a)=k_F$. The gap of the whole chain is

$$E_g=E_2(\pi)-E_1(\pi)\ge0,$$

and it vanishes if and only if $H(\pi)$ has a double lowest eigenvalue.

### When the gap is zero

If $E$ is a double eigenvalue of the Hermitian matrix $H(\pi)$, then $E-H(\pi)$ has a two-dimensional null space and hence rank one. All its $2\times2$ minors vanish. With $x_j=E-e_j$ and $e^{\pm i\pi}=-1$ the matrix is

$$\begin{pmatrix}x_0&t_{01}&-t_{20}\\ t_{01}&x_1&t_{12}\\ -t_{20}&t_{12}&x_2\end{pmatrix}.$$

Three of the minors give

$$x_0t_{12}+t_{01}t_{20}=0,\qquad t_{01}t_{12}+t_{20}x_1=0,\qquad t_{01}x_2+t_{12}t_{20}=0 .$$

Solving each for $E=e_j+x_j$ yields the condition

$$e_0-\frac{t_{01}t_{20}}{t_{12}}=e_1-\frac{t_{01}t_{12}}{t_{20}}=e_2-\frac{t_{12}t_{20}}{t_{01}} .$$

Conversely, if it holds, take $E$ equal to the common value. The second row is then $-t_{12}/t_{20}$ times the first, and the third is $t_{12}/t_{01}$ times the first, so the rank is one. The trace $x_0+x_1+x_2$ is negative and equals $E$ minus the third eigenvalue. The third level thus lies higher, and the double level is indeed the meeting point of bands 1 and 2.

For equal hoppings the condition reduces to $e_0=e_1=e_2$. The three site energies given in the problem sum to zero and their squares sum to $3\Delta^2/2$, so they can be equal only if $\Delta=0$. Site modulation alone therefore opens a gap for every $\Delta>0$ and every phase. For equal site energies the first equality gives $t_{20}=t_{12}$ and the second $t_{01}=t_{20}$, so hopping modulation alone opens a gap too.

A combination of both can fail. Take hoppings $(t_{01},t_{12},t_{20})=(0.50,\,0.42,\,0.57)$ eV and site energies $(0.1700,\,-0.1402,\,-0.0298)$ eV. For site 0 the condition gives $0.1700-0.50\cdot0.57/0.42=-0.509$ eV, and the other two sites give the same value. With the site energies set to satisfy the condition exactly, before rounding to four digits, the computed gap is zero, although the period is plainly three. The site energies alone, with all hoppings set to their mean, give 0.176 eV; the hoppings alone give 0.1735 eV. The answer to question 3 is thus that a period-three modulation opens a gap except on this finely tuned set.

### Weak modulation of any phase

The cancellation has a simple form for weak modulation. Let the hoppings be $t+\eta\cos[2\pi(j+\frac12)/3+\chi]$ on the bond from $j$ to $j+1$. Write $Q=2\pi/3=2k_Fa$ and use plane waves $e^{ikaj}/\sqrt N$ on $N$ sites. The site part of the coupling is

$$\frac1N\sum_j e^{-iQj}\,\Delta\cos(Qj+\varphi)=\frac\Delta2e^{i\varphi},$$

because the other exponential, $e^{-2iQj}$, sums to zero. In the hopping part both directions of hopping carry the same phase $e^{-iQ(j+1/2)}$:

$$-\frac1N\sum_j2e^{-iQ(j+\frac12)}\,\eta\cos\!\left[Q(j+\tfrac12)+\chi\right]=-\eta e^{i\chi}.$$

The diagonal elements vanish, since both modulations average to zero. The splitting is twice the modulus of the total coupling:

$$E_g\simeq\left|\Delta e^{i\varphi}-2\eta e^{i\chi}\right|.$$

To first order the two parts cancel when $\chi=\varphi$ and $\Delta=2\eta$.

For site modulation alone, the next order comes from the state at $k=\pi/a$. Put $v=\frac\Delta2e^{i\varphi}$, the matrix element for raising $ka$ by $Q$. Raising takes $-\pi/3$ to $\pi/3$, then to $\pi$, then to $5\pi/3$, which is equivalent to $-\pi/3$. The indirect path from $-k_F$ to $+k_F$ through $\pi/a$ consists of two lowering steps, each with $v^*$, and the energy denominator is $-t-2t=-3t$:

$$W=v-\frac{(v^*)^2}{3t}=v\left(1-\frac{\Delta}{6t}e^{-3i\varphi}\right).$$

Both diagonal elements shift by the same $-|v|^2/(3t)$, which leaves the splitting alone. With $|1-z|\simeq1-\mathrm{Re}\,z$ for small $z$,

$$E_g=2|W|\simeq\Delta\left(1-\frac{\Delta}{6t}\cos3\varphi\right).$$

The phase matters at this order because three steps of $Q$ close a loop around the zone. Shifting the modulation by one site changes $\varphi$ by $2\pi/3$ and leaves the gap unchanged, as it must.

### Closed form for $\varphi=0$

Now $e_0=\Delta$ and $e_1=e_2=-\Delta/2$. At $\theta=\pi$ the off-diagonal elements of $H$ are $H_{01}=H_{12}=-t$ and $H_{02}=+t$. The combination $(\psi_1+\psi_2)/\sqrt2$ has coupling $(-t+t)/\sqrt2=0$ to site 0, so it is an eigenstate with energy

$$E_1=-\frac\Delta2-t .$$

The combination $(\psi_1-\psi_2)/\sqrt2$ has energy $-\Delta/2+t$ and coupling $-\sqrt2\,t$ to site 0. The lower eigenvalue of this $2\times2$ problem is

$$E_2=\frac12\left(t+\frac\Delta2\right)-\frac12\sqrt{\left(\frac{3\Delta}2-t\right)^2+8t^2}.$$

Under the root stands $9t^2-3t\Delta+\frac94\Delta^2=\frac94R^2$, with $R=\sqrt{4t^2-\frac43t\Delta+\Delta^2}$. Subtracting,

$$E_g=E_2-E_1=\frac34\left(2t+\Delta-R\right)=\frac{4t\Delta}{2t+\Delta+R}.$$

The last form follows from $(2t+\Delta)^2-R^2=\frac{16}3t\Delta$ and shows that the gap is positive.

For $\Delta\ll t$, $R\simeq2t-\Delta/3$ and $E_g\simeq\Delta/(1+\Delta/6t)$, in agreement with the perturbation result. For $\Delta\gg t$, $R\simeq\Delta$ and $E_g\to2t$. In this limit site 0 is too high in energy to be occupied, and sites 1 and 2 form a separate pair. Two electrons fill its bonding level at $-\Delta/2-t$, and the gap is the distance to the antibonding level at $-\Delta/2+t$. A weakly modulated chain and a row of isolated pairs are thus two ends of the same insulating state.

### Hole-like bands

If the band curves downwards, $t$ is replaced by $-t$. Reversing the sign of the orbital on every second site restores the old Hamiltonian and shifts $ka$ by $\pi$, hence $\theta$ by $3\pi$. At $2/3$ electron per site the gap moves to $\theta=0$ with its size unchanged; the filled states then surround the zone edge and the Fermi points lie at $ka=\pm2\pi/3$. A downward-curving band with Fermi points at $ka=\pm\pi/3$ holds $4/3$ electrons per site, and the same sign change maps it onto the following case.

If instead $t>0$ and there are $4/3$ electrons per site, two bands are full. The degenerate pair is now $ka=\pm2\pi/3$ at energy $t$, and the third state, $k=0$, lies $3t$ below. The energy denominator changes sign, so $E_g\simeq\Delta[1+(\Delta/6t)\cos3\varphi]$. For the example this gap is 0.103 eV.

## Comparison of estimate and exact result

For the example, $k_F=\pi/(3\cdot0.33\ \text{nm})=3.17$ nm$^{-1}$, and the modulation period is 0.99 nm. The exact gap follows from $R=\sqrt{1-0.0667+0.01}$ eV $=0.9713$ eV:

$$E_g=\frac{4t\Delta}{2t+\Delta+R}=\frac{4\cdot0.50\cdot0.10}{1.10+0.9713}\ \text{eV}=0.0966\ \text{eV}.$$

The scaling estimate, 0.100 eV, is 3.6 % above this. The second-order formula gives 0.0967 eV, so the second order in the coupling to the third state accounts for nearly all of the difference. The estimate fails when $\Delta$ is no longer small against $t$: for $\varphi=0$ and $\Delta=2t$ the exact gap is $(3-\sqrt3)t\approx1.27t$ instead of $2t$, and for larger $\Delta$ at this phase it approaches the limit $2t$.

**Length scales.** Near the Fermi points $\hbar v_F=2ta\sin(\pi/3)=\sqrt3\,ta=0.286$ eV nm, or $v_F=4.3\times10^5$ m/s. With $q$ measured from $k_F$, the two coupled branches have energies $\pm\sqrt{(\hbar v_Fq)^2+(E_g/2)^2}$ about midgap. At midgap $q$ is imaginary, and amplitudes decay over $2\hbar v_F/E_g=5.9$ nm. The boundary, 19.8 nm long, is little more than three times this length.

Its ends therefore matter. Without modulation, standing waves between open ends have $k=n\pi/(L+a)$, where $L=60a$, so the level spacing at the Fermi level is about $\pi\hbar v_F/(L+a)=0.045$ eV, almost half the gap. A gap seen on a short boundary is not by itself evidence of a modulation.

With modulation and 40 electrons, the gap between filled and empty levels depends on the phase at the ends. It is 0.114 eV for $\varphi=0$, and over all phases sampled it ranges from 0.008 eV near $\varphi=4\pi/3$ to 0.125 eV near $\varphi=\pi/3$. The smallest value is far below the gap of the infinite chain, so the two levels cannot lie on opposite sides of that gap.

The strong-modulation picture suggests why. For $\varphi=4\pi/3$ the site energies run $-\frac12,1,-\frac12$ in units of $\Delta$ in each cell. Low sites of neighbouring cells pair up, which leaves one unpaired low site at each end. Nineteen pairs take 38 electrons, and the last two enter the two end levels, which are split only by their overlap through the chain. For $\varphi=0$ every low site has a partner. That this picture carries over to $\Delta=0.2t$ is a conjecture, in line with the computed gaps.

**Temperature.** With the modulation held fixed, $E_g/k_BT=224$ at 5 K and thermal carriers are negligible. At 300 K the ratio is 3.7, and in the infinite chain 0.0054 electron per site is excited, or 0.32 per 60 sites. On a boundary with open ends the number also depends on the end levels. Whether the modulation itself survives at 300 K is outside the model.

**Dispersion and filling.** A second-neighbour hopping of 0.05 eV, with the same sign convention, changes the gap to 0.0962 eV, by less than 1 %. It leaves the states at $\pm k_F$ degenerate and their direct coupling unchanged, and acts through the distance to the third state. One extra electron on the boundary raises the filling to 0.683 per site. The period matched to $2k_F$ is then $\pi/k_F=0.966$ nm. If the period stays at 0.99 nm, the extra electron must enter band 2, unless the boundary has an end level in the gap with room for it, as near $\varphi=4\pi/3$.

**Interaction.** The largest of the omissions sized here is the Coulomb repulsion. With a rough effective dielectric constant of 5, two electrons one period apart repel with $1.44/(5\cdot0.99)$ eV $=0.29$ eV, three times the gap; at the mean spacing of the electrons, $1.5a$, the same formula gives 0.58 eV. The ratio $e^2/(4\pi\epsilon_0\epsilon_r\hbar v_F)$ is 1.0, so the interaction is not a small perturbation on the kinetic energy.

**The real case.** Low-temperature tunnelling measurements on mirror twin boundaries in MoSe2 show a modulation with a period of roughly 1 nm and a gap of roughly 0.1 eV. The period agrees with the counting argument, given the filling. The agreement in the gap carries no weight, because $\Delta$ was put in at that size. The values of $a$, $t$ and $\epsilon_r$ are rough, and the cosine band is meant to hold near the Fermi level, not up to its top 1.5 eV higher. The correction of about 3 % to the gap comes from the state at that top, so it belongs to the model and should not be carried over to a real boundary. Of the assumptions sized here, real boundaries break that of independent electrons most severely: the neglected energy of 0.3 to 0.6 eV could change the gap by its own size or more, and a nearby conducting substrate would reduce that energy. They are also finite, which brings in the spacing of 0.045 eV and, through the phase at the ends, a gap anywhere from 0.008 to 0.125 eV for the 60-site example. The model explains why tripling the period can make the line insulating; it does not determine how much of a measured gap comes from the lattice, the interaction or the ends. The full set of values is in the numerical output below.

## Calculated quantities

```
site spacing a = 0.33 nm, hopping t = 0.50 eV
site modulation D = 0.10 eV, phase phi = 0.0 rad
site energies = [ 0.1  -0.05 -0.05] eV
Fermi wavevector kF = 3.173 1/nm
modulation period pi/kF = 0.990 nm
Fermi level above band bottom, no modulation = 0.500 eV
hbar*vF = 0.2858 eV nm, vF = 4.342e+05 m/s
ring gap at Fermi level, period 2 = 0.00000 eV
ring gap at Fermi level, period 3 = 0.09656 eV
ring gap at Fermi level, period 4 = 0.00000 eV
ring gap at Fermi level, period 5 = 0.00000 eV
gap, first order = 0.10000 eV
gap, second order = 0.09667 eV
gap, closed form = 0.09656 eV
gap, diagonalization = 0.09656 eV
top of band 1 = -0.55000 eV, bottom of band 2 = -0.45344 eV
upper gap (4/3 electron per site) = 0.10322 eV
cancellation case: hoppings t01,t12,t20 = [0.5  0.42 0.57] eV
cancellation case: site energies = [ 0.16997 -0.14018 -0.0298 ] eV
  gap with both modulations = 0.0e+00 eV
  gap, sites only (mean hopping) = 0.1759 eV
  gap, bonds only = 0.1735 eV
decay length at midgap, transfer matrix = 5.92 nm
decay length, linear bands 2*hbar*vF/gap = 5.92 nm
finite boundary: 60 sites, length = 19.8 nm
  level spacing, no modulation = 0.0448 eV
  level spacing, linear estimate = 0.0446 eV
  open-end gap at phi = 0: 0.1138 eV
  smallest over phi = 0.0077 eV at phi = 4.19 rad
  largest over phi = 0.1254 eV at phi = 1.05 rad
kT at 5 K = 0.000431 eV, gap/kT = 224.1
kT at 300 K = 0.02585 eV, gap/kT = 3.74
excited electrons per site at 5 K = 9.2e-52
excited electrons per site at 300 K = 0.00541
excited electrons on whole boundary, 300 K = 0.324
dielectric constant (rough) = 5.0
Coulomb energy at distance 3a = 0.291 eV
Coulomb energy / gap = 3.01
Coulomb coupling e^2/(4 pi eps0 eps_r hbar vF) = 1.01
gap with second-neighbour hopping 0.05 eV = 0.09617 eV
one extra electron: filling = 0.6833 per site
  period pi/kF at that filling = 0.966 nm
```
